# The straight taper etched beneath a fast-etching cap layer

## First derivation: the least arrival time

### Definitions and conventions

An oxide film of thickness $h$ lies on silicon. On top of the oxide is a thin cap layer of thickness $d$, and on top of the cap is a mask. The acid dissolves the oxide at the rate $v_s$ and the cap at the larger rate $v_f$. It does not attack the mask or the silicon. Both rates are lengths per unit time, measured along the normal of the surface being dissolved. They are isotropic, meaning that they do not depend on the direction of that normal, and they are constant in time.

The structure is uniform along the mask edge, so two coordinates suffice. The coordinate $x$ is measured along the interface between cap and oxide, with $x=0$ below the mask edge. The open window is $x<0$ and the masked region is $x>0$. The depth $y$ is measured downward from the interface, so that the oxide occupies $0<y<h$.

In the main calculation the cap is so thin that the time $d/v_f$ needed to etch through it can be neglected. Time $t$ is then counted from the moment when the acid touches the oxide in the window. The effect of a finite $d$ is worked out in the second half.

The angle $\theta$ is the angle between the etched oxide wall and the original oxide surface. A small $\theta$ means a gentle slope, and $\theta=90^\circ$ means a vertical wall. The result to be derived is

$$
\sin\theta=\frac{v_s}{v_f},\qquad v_f>v_s .
$$

### When each part of the surface is uncovered

In the window the oxide is exposed at $t=0$. Under the mask it is protected until the cap above it has gone. The cap dissolves sideways from the mask edge at the rate $v_f$, so its front is at $x=v_ft$. The oxide surface at position $x'$ is therefore uncovered at the time

$$
t_0(x')=
\begin{cases}
0, & x'\le 0,\\
x'/v_f, & x'>0 .
\end{cases}
$$

This takes for granted that the acid cannot reach the underside of the cap sooner by tunnelling through the oxide. Suppose that it entered the oxide at $x_0$, with $0\le x_0<x'$, and returned to the interface at $x'$. The shortest such route has length $x'-x_0$, and the arrival time would be

$$
\frac{x_0}{v_f}+\frac{x'-x_0}{v_s}
=\frac{x'}{v_f}+(x'-x_0)\left(\frac1{v_s}-\frac1{v_f}\right).
$$

The last term is positive when $v_f>v_s$. The route through the oxide is slower, and the cap front sets the time of uncovering.

### From normal motion to a least time

In a short time $\delta t$ an exposed oxide surface recedes by $v_s\,\delta t$ along its normal. Since the rate is the same in all directions, the acid reaches all oxide within the distance $v_s\,\delta t$ of the region it already occupies. Repeating this step many times gives a simple rule: oxide is removed by time $t$ if it lies within the distance $v_s(t-t_0)$ of some surface point uncovered at $t_0$.

The distance here is that of a straight line. Such a line is available because the film is a flat strip, and the straight line between any two of its points stays inside it. The silicon below therefore neither shortens nor blocks a path to any point of the film.

Let $T(x,y)$ be the time at which the etch front arrives at the oxide point $(x,y)$. The rule becomes

$$
T(x,y)=\min_{x'}\left[t_0(x')+\frac{r}{v_s}\right],
\qquad r=\sqrt{(x-x')^2+y^2}.
$$

The wall at time $t$ is the curve $T(x,y)=t$. Each uncovered point acts as the centre of a growing circle, and the wall is the outer boundary of all these circles.

### Carrying out the minimization

Take first a point below the mask, $x>0$. Starting points with $x'<0$ are all uncovered at $t=0$, and the nearest of them to $(x,y)$ is the one approaching $x'=0$. It is enough to search $x'\ge0$, where the function to be minimized is

$$
f(x')=\frac{x'}{v_f}+\frac{r}{v_s}.
$$

Since $dr/dx'=-(x-x')/r$, its derivative is

$$
f'(x')=\frac1{v_f}-\frac{x-x'}{v_s\,r}.
$$

For the second derivative we need

$$
\frac{d}{dx'}\left(\frac{x-x'}{r}\right)
=-\frac1r+\frac{(x-x')^2}{r^3}
=-\frac{y^2}{r^3},
$$

where $r^2-(x-x')^2=y^2$ was used. Hence

$$
f''(x')=\frac{y^2}{v_s r^3}>0 .
$$

The function is convex, so a point where $f'=0$ is its one minimum. The condition $f'=0$ reads

$$
\frac{x-x'}{r}=\frac{v_s}{v_f}.
$$

The left side is the sine of the angle between the vertical and the straight path from $(x',0)$ to $(x,y)$. Call this angle $\theta$. All the fastest paths that start under the mask are then parallel, with

$$
\sin\theta=\frac{v_s}{v_f},\qquad x-x'=r\sin\theta,\qquad y=r\cos\theta .
$$

Dividing the last two relations gives $x-x'=y\tan\theta$. The starting point and the path length are therefore

$$
x'=x-y\tan\theta,\qquad r=\frac{y}{\cos\theta}.
$$

This starting point is admissible if $x'\ge0$, that is, if $x\ge y\tan\theta$. In that region the arrival time is

$$
T=\frac{x-y\tan\theta}{v_f}+\frac{y}{v_s\cos\theta}.
$$

Replacing $1/v_f$ by $\sin\theta/v_s$ in the term containing $y$ gives

$$
T=\frac{x}{v_f}+\frac{y}{v_s}\,\frac{1-\sin^2\theta}{\cos\theta}
=\frac{x}{v_f}+\frac{y\cos\theta}{v_s}.
$$

If $0\le x<y\tan\theta$, then $x/\sqrt{x^2+y^2}<\sin\theta$, and so $f'(0)>0$. Because $f$ is convex, it rises for all $x'>0$, and the fastest path starts at the mask edge, $x'=0$. For $x<0$ the fastest path is the vertical one, since it is the shortest and its starting point is exposed from the outset. The complete result is

$$
T(x,y)=
\begin{cases}
y/v_s, & x<0,\\
\sqrt{x^2+y^2}/v_s, & 0\le x<y\tan\theta,\\
x/v_f+y\cos\theta/v_s, & x\ge y\tan\theta .
\end{cases}
$$

A direct numerical search over starting points was compared with this formula at 32 positions for each of the ratios $v_s/v_f=0.25$ and $0.6$, with positions in all three regions. The largest difference was $2.5\times10^{-8}$ min, for arrival times of the order of minutes.

### The straight wall and its angle

In the third region, setting $T=t$ and solving for $y$ gives

$$
y=\frac{v_s}{v_f\cos\theta}\,(v_ft-x)=(v_ft-x)\tan\theta .
$$

This is a straight line. It starts at the cap front, $x=v_ft$, $y=0$, and descends toward the window with slope $\tan\theta$. Its angle to the original surface is the same $\theta$ that the fastest paths make with the vertical, because those paths are perpendicular to the wall.

The sine can be read from a right triangle. The hypotenuse is the uncovered interface from the mask edge to the cap front, of length $v_ft$. The side opposite $\theta$ is the radius $v_st$ of the circle grown from the mask edge, which meets the wall at a right angle. Their ratio is $\sin\theta$.

If each piece of oxide were dissolved vertically at the rate $v_s$, the depth at $x$ would be $v_s(t-x/v_f)$, and the tangent of the angle would equal $v_s/v_f$. The true wall is deeper. At fixed $x$ its depth grows at the rate

$$
\frac{\partial y}{\partial t}=v_f\tan\theta=\frac{v_s}{\cos\theta},
$$

which exceeds $v_s$ because the sloping surface recedes along its normal and not along the vertical.

### The rounded foot

The second region contributes part of a circle of radius $v_st$ about the mask edge. It joins the taper where $x=y\tan\theta$. Inserting this in the equation of the taper gives

$$
y(1+\tan^2\theta)=v_ft\tan\theta .
$$

Multiplication by $\cos^2\theta$ and use of $v_f\sin\theta=v_s$ then give

$$
y=v_st\cos\theta,\qquad x=v_st\sin\theta .
$$

The circle $x^2+y^2=(v_st)^2$ has slope $dy/dx=-x/y=-\tan\theta$ there, so arc and taper join without a kink.

The window is cleared down to the silicon at $t=h/v_s$. At that moment the lowest part of the wall is still the arc. The wall is straight through the whole film once the joining point has reached the depth $h$:

$$
t\ge\frac{h}{v_s\cos\theta}.
$$

The overetch needed, relative to the clearing time, is $1/\cos\theta-1$. After that the wall keeps its shape and moves sideways at the speed $v_f$. Its horizontal width is

$$
w=\frac{h}{\tan\theta}=h\sqrt{\left(\frac{v_f}{v_s}\right)^2-1}.
$$

### Limits

When $v_f\gg v_s$, the angle in radians approaches $v_s/v_f$, and sine and tangent agree to leading order. When $v_f$ falls toward $v_s$, the angle of the taper rises toward $90^\circ$ and the formula for $w$ goes to zero. The time $h/(v_s\cos\theta)$ needed to make the wall straight through the whole film, however, grows without bound. At a fixed overetch the wall therefore keeps its rounded foot and stays wider than $w$.

When $v_f\le v_s$ the taper is absent. For $y>0$ the ratio $(x-x')/r$ is less than one, so

$$
f'(x')>\frac1{v_f}-\frac1{v_s}\ge0 ,
$$

and the fastest path to every point below the mask starts at the mask edge. The wall is then an arc of radius $v_st$ about the mask edge, a full quarter circle until the window clears and only the part of it within the film afterwards. For $v_f<v_s$ the oxide front runs ahead of the cap front along the interface, at the speed $v_s$. A grid solution with a cap 20 nm thick etching at 50 nm/min above an oxide etching at 100 nm/min showed this: just below the interface the front advanced at 100.0 nm/min.

### A worked geometry

Take $v_s=100$ nm/min, $v_f=400$ nm/min and $h=1000$ nm. Then

$$
\sin\theta=\frac{100}{400}=0.250,\qquad \theta=14.48^\circ=0.2527\ \text{rad},
$$

with $\cos\theta=0.9682$ and $\tan\theta=0.2582$. The vertical-etch estimate would give $14.04^\circ$.

The window clears after $1000/100=10$ min. The arc then joins the taper at $x=1000\times0.250=250$ nm and $y=1000\times0.9682=968$ nm. The wall becomes wholly straight after $10/0.9682=10.33$ min, an overetch of 3.3%.

With 10% overetch the process ends at 11 min. The upper edge of the taper is at $400\times11=4400$ nm, its width is $1000/0.2582=3873$ nm, and its foot on the silicon is at $4400-3873=527$ nm.

During the last minute the taper shifts by 400 nm, but the foot moves from 0 to 527 nm. The extra 127 nm comes from the removal of the arc: at 10 min the straight line, if continued down to the silicon, would already have met it at $4000-3873=127$ nm.

## Second derivation: the motion of the local slope

### Symbols and results carried over

The oxide etches at the rate $v_s$ and the cap at $v_f>v_s$, both along the surface normal. The position $x$ is measured from the mask edge into the masked region, and the depth $y$ downward from the interface between cap and oxide. The oxide has thickness $h$ and the cap thickness $d$. For a very thin cap the least arrival time gave a wall $y=(v_ft-x)\tan\theta$ with $\sin\theta=v_s/v_f$, valid for $v_st\sin\theta\le x\le v_ft$. Between the window and this taper lies an arc of radius $v_st$ about the mask edge. The example has $v_s=100$ nm/min, $v_f=400$ nm/min and $h=1000$ nm, which give $\theta=14.48^\circ$ and a taper 3873 nm wide.

The second derivation uses no search over paths. It follows the depth and slope of the wall from one moment to the next.

### The equation for the depth

Let $Y(x,t)$ be the depth of the oxide surface at position $x$ and time $t$, and let $p=\partial Y/\partial x$ be its slope. Where the surface is inclined at an angle $\varphi$ to the horizontal, $p^2=\tan^2\varphi$. A displacement $v_s\,\delta t$ along the normal lowers the surface at fixed $x$ by $v_s\,\delta t/\cos\varphi$. Since $1/\cos\varphi=\sqrt{1+\tan^2\varphi}$,

$$
\frac{\partial Y}{\partial t}=v_s\sqrt{1+p^2}.
$$

At the cap front the oxide has just been uncovered, so its depth there is zero at all times:

$$
Y(v_ft,\,t)=0 .
$$

### The slope at the cap front

Differentiating this condition with respect to time, with both arguments varying, gives

$$
\frac{\partial Y}{\partial t}+v_f\,p=0
\qquad\text{at }x=v_ft .
$$

Inserting the equation for the depth,

$$
v_s\sqrt{1+p^2}=-v_f\,p .
$$

The left side is positive, so $p$ is negative: the wall becomes shallower toward larger $x$. Squaring and collecting the terms in $p^2$ gives

$$
p^2(v_f^2-v_s^2)=v_s^2,
\qquad
-p=\frac{v_s}{\sqrt{v_f^2-v_s^2}} .
$$

A real slope exists only if $v_f>v_s$. Writing $-p=\tan\theta$ and using

$$
1+p^2=\frac{v_f^2}{v_f^2-v_s^2},
$$

we find

$$
\sin\theta=\frac{\tan\theta}{\sqrt{1+\tan^2\theta}}
=\frac{-p}{\sqrt{1+p^2}}=\frac{v_s}{v_f}.
$$

This fixes the angle at the very top of the wall. It remains to show that the rest of the wall has the same slope.

### How the slope is carried into the oxide

Differentiate the equation for the depth with respect to $x$. The left side becomes $\partial p/\partial t$, and the chain rule on the right gives

$$
\frac{\partial p}{\partial t}
=\frac{v_s\,p}{\sqrt{1+p^2}}\,\frac{\partial p}{\partial x}.
$$

Consider a point that moves horizontally with the velocity

$$
\frac{dx}{dt}=-\frac{v_s\,p}{\sqrt{1+p^2}} .
$$

The slope seen at this moving point changes at the rate $\partial p/\partial t+(dx/dt)\,\partial p/\partial x$, which is zero by the preceding equation. The slope is carried along unchanged. With $p=-\tan\varphi$ the horizontal velocity is $v_s\sin\varphi$. The depth of the moving point grows at the rate

$$
\frac{dY}{dt}=\frac{\partial Y}{\partial t}+p\,\frac{dx}{dt}
=\frac{v_s}{\cos\varphi}-v_s\tan\varphi\sin\varphi
=v_s\cos\varphi .
$$

The point thus moves in a straight line along the normal of the wall, at the speed $v_s$. These lines are the fastest paths of the first derivation.

A point that leaves the cap front at time $t_0$ carries the slope $-\tan\theta$. After the further time $\tau=t-t_0$ it is at

$$
x=v_f(t-\tau)+v_s\tau\sin\theta,\qquad Y=v_s\tau\cos\theta .
$$

Because $v_s=v_f\sin\theta$, the first relation becomes

$$
x=v_ft-v_f\tau(1-\sin^2\theta)=v_ft-v_f\tau\cos^2\theta .
$$

Solving for $\tau$ and inserting it in $Y$ gives

$$
Y=v_s\cos\theta\,\frac{v_ft-x}{v_f\cos^2\theta}=(v_ft-x)\tan\theta .
$$

As $t_0$ runs from $0$ to $t$, these points cover the interval from $x=v_st\sin\theta$ to $x=v_ft$. The taper is straight there because every part of it received the same slope at the cap front and has kept it.

### The gap at the mask edge

In the window the surface is flat, $p=0$. Its points have no horizontal velocity and fill the region $x<0$. Nothing has yet been said about $0<x<v_st\sin\theta$. At $t=0$ the slope jumps at the mask edge from $0$ to $-\tan\theta$, and the points carrying these two values move apart.

One way to fill the gap is to let all intermediate slopes start from the edge:

$$
x=v_st\sin\varphi,\qquad Y=v_st\cos\varphi,\qquad 0\le\varphi\le\theta .
$$

This is the arc found before. Another way is to extend the flat bottom and the taper until they meet in a sharp corner. Each of the two pieces satisfies the equation for the depth, so that equation, applied away from the corner, does not exclude it. The corner would lie at $y=v_st$ and

$$
x=v_ft-\frac{v_st}{\tan\theta}
=v_st\,\frac{1-\cos\theta}{\sin\theta}
=v_st\tan\frac\theta2 .
$$

Its distance from the mask edge would be $v_st/\cos(\theta/2)$, which is greater than $v_st$. Since $\tan(\theta/2)<\tan\theta$, the corner lies in the region where the fastest path starts at the mask edge. The acid would have to travel faster than $v_s$ to be there at time $t$. The sharp corner is therefore ruled out, and the arc is the physical solution.

### What each derivation assumes

To obtain the straight taper, both derivations assume a constant, isotropic oxide rate, a cap front that moves at the constant speed $v_f>v_s$, and acid of uniform strength. They differ in what else they need and in what they extend to.

The least-time derivation uses the whole history of uncovering. It needs no smooth surface, and it selects the arc by itself. It also shows directly what happens for $v_f\le v_s$. Its straight paths rely on the oxide being uniform and on the film being a flat strip.

The slope derivation is local. It needs a surface described by a single depth at each $x$, with a well-defined slope, and it needs the additional speed argument at the mask edge. In return it gives the angle at the cap front from conditions at that front alone. If the oxide rate depended on the inclination as $V(\varphi)$, the same condition would read $V(\varphi)/\cos\varphi=v_f\tan\varphi$, or

$$
\sin\varphi=\frac{V(\varphi)}{v_f}.
$$

This condition is necessary, but for a strongly anisotropic $V$ it can have several roots, and the front alone then does not decide which angle appears.

The slope derivation also shows what a drifting cap rate does. The top of the wall takes the slope set by the present value of $v_f$, while deeper parts keep slopes set earlier. For a slow drift the wall is then smoothly curved. If the cap speeds up, neighbouring normals converge and meet at the depth $v_f^2\cos^2\theta/(\dot v_f\tan\theta)$, where $\dot v_f=dv_f/dt$. When this depth lies within the film, the wall develops a kink, some slopes are overtaken and lost, and the least-time rule is needed to locate the kink.

A grid solution of the normal-motion law, with a cap 50 nm thick and a grid spacing of 10 nm, tested the common result for the example. Between the depths of 100 and 500 nm at 10 min, the fitted angle was $14.47^\circ$, against $14.48^\circ$ from the sine rule, and the wall departed from a straight line by at most 0.06 nm horizontally. One minute later it had shifted by 400.1 nm, against the predicted 400 nm. For $v_s/v_f=0.60$ and a 20 nm cap, the grid gave $36.85^\circ$. The sine rule gives $36.87^\circ$, whereas a tangent rule would give $30.96^\circ$.

### A cap of finite thickness

Now count time from the first contact of the acid with the top of the cap. The acid enters at the mask edge, a height $d$ above the interface, and reaches the interface at $x'>0$ after the time $\sqrt{x'^2+d^2}/v_f$. The least-time condition for the path into the oxide becomes

$$
\frac{x'}{v_f\sqrt{x'^2+d^2}}=\frac{\sin\varphi}{v_s},
\qquad
\sin\varphi=\frac{v_s}{v_f}\,\frac{x'}{\sqrt{x'^2+d^2}} .
$$

The local angle $\varphi$ is smaller than $\theta$. The difference is slight where $x'\gg d$, and it is largest near the foot, whose path started closest to the mask edge.

For $d=50$ nm, etching through the cap adds $50/400=0.125$ min, so the example ends at 11.125 min. The path to the foot then starts at $x'=318$ nm. There $\sqrt{318^2+50^2}=322$ nm, so $\sin\varphi=0.250\times318/322=0.247$ and $\varphi=14.30^\circ$. The average angle over the whole wall is $14.46^\circ$. For this cap and 10% overetch the finite thickness changes the angle by less than $0.2^\circ$. The bound depends on both quantities, because a shorter overetch brings the start of the path to the foot closer to the mask edge. With the same cap the angle at the foot is lower than $\theta$ by $1.0^\circ$ at 5% overetch and by $2.4^\circ$ at 3.3%. A 100 nm cap at 10% overetch lowers it by $0.5^\circ$.

### Supply of acid under the mask

At the distance $s$ from the cap front, and before the foot is reached, the gap below the mask has the height $H=d+s\tan\theta$. Beyond this section the acid dissolves the cap front, of height $d$, and a length $s/\cos\theta$ of oxide wall. The volume dissolved per unit time and unit length of mask edge is

$$
v_fd+\frac{v_ss}{\cos\theta}=v_f(d+s\tan\theta)=v_fH .
$$

Let $n$ be the molar density of the oxide, taken to hold for the cap as well. Each SiO$_2$ unit is taken to consume six HF molecules. This is an upper estimate for a buffered bath, where fluoride ions supply part of the fluorine. If HF arrives by steady diffusion along the gap, with diffusivity $D$ and concentration $c$, then $DH\,dc/ds=6nv_fH$, and

$$
\frac{dc}{ds}=\frac{6nv_f}{D}.
$$

The height cancels. Between the foot and the mask edge both the height and the consumption stay constant, so the gradient is the same there.

A density of 2200 kg/m$^3$ and a molar mass of 60.08 g/mol give $n=3.66\times10^4$ mol/m$^3$. With the rough value $D=1.5\times10^{-9}$ m$^2$/s and $v_f=400$ nm/min $=6.67\times10^{-9}$ m/s, the drop over 4400 nm is

$$
\frac{6(3.66\times10^4)(6.67\times10^{-9})}{1.5\times10^{-9}}\,(4.4\times10^{-6})
\approx4.3\ \text{mol/m}^3 .
$$

This is 0.11% of a rough total HF concentration of 4000 mol/m$^3$, which includes the HF bound to fluoride as HF$_2^-$. The figure counts only the drop inside the gap. The HF must also converge on the mouth of the gap from the bath, which adds about 2 to 3 mol/m$^3$ if the bath concentration holds 20 to 100 µm away, for a total near 0.17%. The model treats all of this HF as a single diffusing species, and within it depletion under the mask is negligible. Relative to the free HF alone, which is a small part of the total in a buffered bath, the same drop would be a larger fraction.

### Comparison with a real process

The example is set in the regime of thermal oxide under phosphosilicate glass in buffered HF near room temperature. The rates are rough typical values; that of the glass depends on its phosphorus content and heat treatment. The assumption of a known, constant cap rate is therefore easily broken. A cap rate 10% lower, with the oxide rate held fixed, raises the angle from $14.48^\circ$ to $16.13^\circ$. A bath 2 K warmer than 298 K changes the rate ratio by 2.6% if the two activation energies differ by an assumed 0.1 eV. The angle then rises by $0.39^\circ$ if the oxide has the larger activation energy, and falls by nearly as much if the cap has the larger one. The model also leaves a mask overhang of 4400 nm, whose sagging or peeling it does not describe. If peeling let the acid uncover the oxide at a steady speed $u>v_f$, the same derivation would give $\sin\theta=v_s/u$ and a gentler slope. The numerical output lists the values used here.

## Computed results

```
oxide rate v_s: 100 nm/min
cap rate v_f: 400 nm/min
oxide thickness h: 1000 nm; cap thickness d: 50 nm
rate ratio v_s/v_f: 0.250
taper angle from sine: 14.48 deg = 0.2527 rad
cos(theta): 0.9682; tan(theta): 0.2582
wrong angle from tangent: 14.04 deg
time to clear the window: 10.00 min
arc/taper contact at clearing, x: 250 nm
arc/taper contact at clearing, y: 968 nm
time for a wholly straight wall: 10.33 min
overetch needed for it: 3.28 %
overetch used: 10 %; end time: 11.00 min
horizontal taper width: 3873 nm
top edge at end: 4400 nm; foot at end: 527 nm
sideways shift during overetch: 400 nm
TEST largest arrival-time error: 2.5e-08 min
TEST grid angle, example: 14.47 deg
TEST grid departure from a line: 0.06 nm
TEST grid sideways shift: 400.1 nm
TEST steep case, rate ratio: 0.60
TEST steep case, grid angle: 36.85 deg
TEST steep case, sine rule: 36.87 deg
TEST steep case, tangent: 30.96 deg
TEST slow cap rate: 50 nm/min
TEST undercut rate below slow cap: 100.0 nm/min
finite cap, total time: 11.125 min
finite cap, top edge: 4450 nm; foot: 573 nm
finite cap, ray start for foot: 318 nm
finite cap, angle at foot: 14.30 deg
finite cap, mean angle: 14.46 deg
oxide density: 2200 kg/m3
oxide molar mass: 60.08 g/mol
oxide molar density n: 36618 mol/m3
HF used per SiO2: 6
HF diffusivity (rough): 1.5e-09 m2/s
HF concentration (rough): 4000 mol/m3
HF drop to the cap front: 4.30 mol/m3
HF drop, relative: 0.11 %
angle if cap rate is 10% lower: 16.13 deg
bath temperature: 298.15 K; drift: 2.0 K
assumed activation-energy difference: 0.10 eV
rate-ratio change from drift: 2.63 %
angle change from drift: 0.39 deg
```
